# CoO scale growth from cobalt tracer diffusion, with and without vacancy correlation: test program

```python
"""
Parabolic growth of a CoO scale on cobalt, from the cobalt tracer diffusivity.
Result under test:  k = (2/f) * [Dt(p_out) - Dt(p_in)],  X dX/dt = k
  X      scale thickness          k     parabolic constant (X^2 = 2 k t)
  Dt(p)  tracer diffusivity, proportional to p^(1/4), p = oxygen pressure
  f      tracer correlation factor of vacancy jumps on the fcc sublattice
  x      vacancy site fraction    Dv, Dh  vacancy and hole diffusivities
Leaving out f multiplies k by f, thickness by sqrt(f), and time by 1/f.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix, identity
from scipy.special import erf

# Twelve nearest-neighbour jumps of the fcc lattice (half cube edge = 1)
JUMPS = np.array([d for d in itertools.product((-1, 0, 1), repeat=3)
                  if np.dot(d, d) == 2])


def conjugate_gradient(matrix, rhs, tol=1e-12):
    sol = np.zeros_like(rhs)
    res = rhs.copy()
    direction = res.copy()
    rr = res @ res
    stop = tol**2 * rr
    for _ in range(5000):
        image = matrix @ direction
        alpha = rr / (direction @ image)
        sol += alpha * direction
        res -= alpha * image
        rr_new = res @ res
        if rr_new < stop:
            return sol
        direction = res + (rr_new / rr) * direction
        rr = rr_new
    raise RuntimeError("conjugate gradient did not converge")


def correlation_factor(half_width):
    """Tracer at the origin; u(s) = mean x-component of its next jump when
    the vacancy starts at s. Vacancies leaving the cluster are lost."""
    L = half_width
    axis = np.arange(-L, L + 1)
    grid = np.array(np.meshgrid(axis, axis, axis, indexing="ij"))
    pts = grid.reshape(3, -1).T
    pts = pts[(pts.sum(axis=1) % 2 == 0) & (np.abs(pts).sum(axis=1) > 0)]
    number = -np.ones((2 * L + 3,) * 3, dtype=int)
    number[tuple((pts + L + 1).T)] = np.arange(len(pts))
    rows, cols = [], []
    for jump in JUMPS:
        target = number[tuple((pts + jump + L + 1).T)]
        inside = target >= 0
        rows.append(np.nonzero(inside)[0])
        cols.append(target[inside])
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    links = coo_matrix((np.ones(len(rows)), (rows, cols)),
                       shape=(len(pts), len(pts))).tocsr()
    matrix = (12.0 * identity(len(pts)) - links).tocsr()
    adjacent = (pts**2).sum(axis=1) == 2
    rhs = np.where(adjacent, pts[:, 0], 0).astype(float)
    u = conjugate_gradient(matrix, rhs)
    # after a tracer jump d the vacancy sits at -d, hence the minus sign
    mean_cos = -u[number[1 + L + 1, 1 + L + 1, L + 1]]
    return (1 + mean_cos) / (1 - mean_cos), mean_cos


f_small, _ = correlation_factor(9)
f_large, mean_cos = correlation_factor(19)
f = f_large + (f_large - f_small) / 7      # boundary error ~ (L+1)^-3
assert abs(f - f_large) < 2e-4


def monte_carlo_factor(edge=12, windows=80, jumps_per_atom=50, seed=7):
    """Mean-square atom displacement with one vacancy in a periodic box."""
    rng = np.random.default_rng(seed)
    sites = [s for s in itertools.product(range(edge), repeat=3)
             if sum(s) % 2 == 0]
    label = {s: i for i, s in enumerate(sites)}
    near = [[label[tuple(int(q) % edge for q in np.array(s) + d)]
             for d in JUMPS] for s in sites]
    n_sites = len(sites)
    occupant = list(range(n_sites))
    vac = 0
    n_steps = jumps_per_atom * n_sites
    ratios = []
    for _ in range(windows):
        moves = rng.integers(0, 12, n_steps)
        moved = []
        for m in moves.tolist():
            target = near[vac][m]
            atom = occupant[target]
            occupant[vac] = atom
            moved.append(atom)
            vac = target
        ids = np.array(moved)
        square = 0.0
        for comp in range(3):
            shift = np.bincount(ids, weights=-JUMPS[moves, comp],
                                minlength=n_sites)
            square += np.sum(shift**2)
        ratios.append(square / (2.0 * n_steps))
    ratios = np.array(ratios)
    return ratios.mean(), ratios.std(ddof=1) / np.sqrt(windows), n_sites


f_mc, f_mc_err, n_box = monte_carlo_factor()
assert f_mc_err < 0.01
assert abs(f_mc - f) < 4 * f_mc_err + 2.0 / n_box

# ---- Inputs: rough typical values for CoO on cobalt in air ----
T = 1273.0            # K
D_ref = 2.5e-9        # cm2/s, tracer diffusivity at 1 atm
p_out, p_in = 0.21, 1e-12   # atm
x_ref = 0.01          # vacancy site fraction at 1 atm
hole_mobility = 0.1   # cm2/(V s)
E_act = 1.5           # eV, activation energy of the tracer diffusivity
hours = 20.0
X_goal = 100.0        # micrometre


# ---- Pressure exponent from minimizing the defect free energy ----
def equilibrium_vacancies(p, holes_per_vacancy):
    z = holes_per_vacancy
    formation = -2 * np.log(x_ref)          # in units of kT

    def free_energy(log_x):
        x = np.exp(log_x)
        ideal = x * (log_x - 1) + z * x * (np.log(z * x) - 1)
        return ideal + x * (formation - 0.5 * np.log(p))
    best = minimize_scalar(free_energy, bounds=(-25, 0), method="bounded",
                           options={"xatol": 1e-10})
    return np.exp(best.x)


slopes = {}
for z in (1, 2):
    lo, hi = (equilibrium_vacancies(p, z) for p in (1e-8, p_out))
    slopes[z] = np.log(hi / lo) / np.log(p_out / 1e-8)
    assert abs(slopes[z] - 1 / (2 * (z + 1))) < 1e-5


# ---- Growth constant: quadrature of Wagner's integral and closed form ----
def tracer(p):
    return D_ref * p**0.25


k = 2 / f * (tracer(p_out) - tracer(p_in))
integral = quad(lambda y: 0.5 * tracer(np.exp(y)) / f,
                np.log(p_in), np.log(p_out), epsabs=0, epsrel=1e-10)[0]
assert abs(k / integral - 1) < 1e-8


# ---- Drift-diffusion with an explicit field, unit thickness ----
def drift_diffusion(Dv, Dh, x_in, x_out):
    """Return cobalt flux (= k) and mid-scale vacancy fraction."""
    def profile(J):
        def slope(_, y):
            x = y[0]
            # vacancy (charge -1) and hole (charge +1) fluxes both equal J
            coeff = np.array([[-Dv, -Dv * x], [-Dh, Dh * x]])
            return [np.linalg.solve(coeff, [J, J])[0]]
        return solve_ivp(slope, (0, 1), [x_in], t_eval=[0.5, 1.0],
                         rtol=1e-9, atol=1e-13).y[0]
    J = brentq(lambda q: profile(q)[1] - x_out, -4 * Dv * x_out, 0.0,
               xtol=1e-16, rtol=1e-12)
    return -J, profile(J)[0]


x_out, x_in = x_ref * p_out**0.25, x_ref * p_in**0.25
Dv = D_ref / (f * x_ref)
Dh = hole_mobility * const.k * T / const.e
# slow holes: the hole transport number must enter Wagner's integral
k_slow, _ = drift_diffusion(1.0, 3.0, x_in, x_out)
wagner_slow = quad(lambda y: 0.5 * x_ref * np.exp(y / 4) * 3 / (3 + 1),
                   np.log(p_in), np.log(p_out), epsrel=1e-10)[0]
assert abs(k_slow / wagner_slow - 1) < 1e-6
# example's own hole mobility; result in units of Dv
k_unit, x_mid = drift_diffusion(1.0, Dh / Dv, x_in, x_out)
p_mid = (x_mid / x_ref)**4
# tracer diffusivity measured by Monte Carlo, then put into the prediction
k_from_tracer = 2 * f_mc * (x_out - x_in) / f
k_without_f = 2 * f_mc * (x_out - x_in)
assert abs(k_from_tracer / k_unit - 1) < 0.02
assert abs(k_without_f / k_unit - 1) > 0.15

# ---- Thickness and time, with and without f ----
k_um = k * 1e8 * 3600                        # micrometre^2 per hour
k_um_no_f = 2 * (tracer(p_out) - tracer(p_in)) * 1e8 * 3600
thick, thick_no_f = np.sqrt(2 * k_um * hours), np.sqrt(2 * k_um_no_f * hours)
time_goal, time_no_f = X_goal**2 / (2 * k_um), X_goal**2 / (2 * k_um_no_f)
for kk, formula in ((k_um, thick), (k_um_no_f, thick_no_f)):
    grown = solve_ivp(lambda t, X: kk / X, (0, hours), [1.0],
                      rtol=1e-9, atol=1e-9).y[0, -1]
    assert abs(grown / formula - 1) < 1e-4   # 1 micrometre starting film

# ---- Sizes of neglected effects ----
inner_term = tracer(p_in) / tracer(p_out)
hole_loss = Dv / (Dv + Dh)
lam = brentq(lambda q: (1 - x_out) * np.sqrt(np.pi) * q * np.exp(q * q)
             * erf(q) - (x_out - x_in), 1e-8, 1.0, xtol=1e-15)
moving_shift = 2 * lam**2 / (x_out - x_in) - 1
m_alt = 0.30
k_alt = quad(lambda y: 0.5 * tracer(p_out) / f * np.exp(m_alt * y),
             np.log(p_in / p_out), 0, epsabs=0, epsrel=1e-9)[0]
exponent_shift = k_alt / k - 1
kT = const.k / const.e
heat_shift = np.exp(E_act / kT * (1 / T - 1 / (T + 10))) - 1
D_oxygen = 0.01 * k / (0.5 * np.log(p_out / p_in))
assert hole_loss < 1e-3 and abs(moving_shift) < 0.02

print("INPUTS (rough typical values)")
print(f"temperature                        {T:.0f} K")
print(f"tracer diffusivity at 1 atm        {D_ref:.2e} cm2/s")
print(f"oxygen pressure, gas side          {p_out:.2f} atm")
print(f"oxygen pressure, metal side        {p_in:.1e} atm")
print(f"vacancy fraction at 1 atm          {x_ref:.3f}")
print(f"hole mobility                      {hole_mobility:.2f} cm2/(V s)")
print(f"activation energy                  {E_act:.2f} eV")
print(f"oxidation time                     {hours:.0f} h")
print("CORRELATION FACTOR AND EXPONENTS")
print(f"mean cosine, largest cluster       {mean_cos:.5f}")
print(f"f, cluster half-width 9            {f_small:.6f}")
print(f"f, cluster half-width 19           {f_large:.6f}")
print(f"f, extrapolated                    {f:.5f}")
print(f"shift on extrapolation             {f - f_large:.1e}")
print(f"f, Monte Carlo                     {f_mc:.4f}")
print(f"Monte Carlo standard error         {f_mc_err:.4f}")
print(f"exponent, singly charged vacancy   {slopes[1]:.5f}")
print(f"exponent, doubly charged vacancy   {slopes[2]:.5f}")
print("PREDICTION")
print(f"tracer diffusivity, gas side       {tracer(p_out):.3e} cm2/s")
print(f"tracer diffusivity, metal side     {tracer(p_in):.3e} cm2/s")
print(f"k with f                           {k:.3e} cm2/s")
print(f"k with f, SI                       {k * 1e-4:.3e} m2/s")
print(f"k without f                        {k * f:.3e} cm2/s")
print(f"thickness with f                   {thick:.1f} um")
print(f"thickness without f                {thick_no_f:.1f} um")
print(f"time to {X_goal:.0f} um with f              {time_goal:.2f} h")
print(f"time to {X_goal:.0f} um without f           {time_no_f:.2f} h")
print(f"oxygen pressure at mid-scale       {p_mid:.4f} atm")
print("ERROR FROM OMITTING f")
print(f"error of k                         {100*(k_um_no_f/k_um-1):.1f} %")
print(f"error of thickness                 {100*(thick_no_f/thick-1):.1f} %")
print(f"error of time                      {100*(time_no_f/time_goal-1):.1f} %")
print(f"error of k if multiplied by f      {100*(f*f-1):.1f} %")
print("TEST BY DRIFT-DIFFUSION (ratio to its flux)")
print(f"Monte Carlo tracer value, with f   {k_from_tracer/k_unit:.4f}")
print(f"Monte Carlo tracer value, no f     {k_without_f/k_unit:.4f}")
print(f"slow holes (Dh = 3 Dv), Wagner     {wagner_slow/k_slow:.6f}")
print("NEGLECTED OR UNCERTAIN EFFECTS")
print(f"metal-side term / gas-side term    {100*inner_term:.2f} %")
print(f"vacancy diffusivity                {Dv:.2e} cm2/s")
print(f"hole diffusivity                   {Dh:.2e} cm2/s")
print(f"loss of k by finite hole mobility  {100*hole_loss:.4f} %")
print(f"vacancy fraction, gas side         {x_out:.5f}")
print(f"moving-boundary change of k        {100*moving_shift:.2f} %")
print(f"change of k for exponent {m_alt:.2f}      {100*exponent_shift:.1f} %")
print(f"change of k for +10 K              {100*heat_shift:.1f} %")
print(f"oxygen diffusivity adding 1 % to k {D_oxygen:.1e} cm2/s")
print("PASS")
```

Output:

```
INPUTS (rough typical values)
temperature                        1273 K
tracer diffusivity at 1 atm        2.50e-09 cm2/s
oxygen pressure, gas side          0.21 atm
oxygen pressure, metal side        1.0e-12 atm
vacancy fraction at 1 atm          0.010
hole mobility                      0.10 cm2/(V s)
activation energy                  1.50 eV
oxidation time                     20 h
CORRELATION FACTOR AND EXPONENTS
mean cosine, largest cluster       -0.12265
f, cluster half-width 9            0.781787
f, cluster half-width 19           0.781494
f, extrapolated                    0.78145
shift on extrapolation             -4.2e-05
f, Monte Carlo                     0.7823
Monte Carlo standard error         0.0025
exponent, singly charged vacancy   0.25000
exponent, doubly charged vacancy   0.16667
PREDICTION
tracer diffusivity, gas side       1.692e-09 cm2/s
tracer diffusivity, metal side     2.500e-12 cm2/s
k with f                           4.325e-09 cm2/s
k with f, SI                       4.325e-13 m2/s
k without f                        3.380e-09 cm2/s
thickness with f                   249.6 um
thickness without f                220.6 um
time to 100 um with f              3.21 h
time to 100 um without f           4.11 h
oxygen pressure at mid-scale       0.0132 atm
ERROR FROM OMITTING f
error of k                         -21.9 %
error of thickness                 -11.6 %
error of time                      28.0 %
error of k if multiplied by f      -38.9 %
TEST BY DRIFT-DIFFUSION (ratio to its flux)
Monte Carlo tracer value, with f   1.0011
Monte Carlo tracer value, no f     0.7823
slow holes (Dh = 3 Dv), Wagner     1.000000
NEGLECTED OR UNCERTAIN EFFECTS
metal-side term / gas-side term    0.15 %
vacancy diffusivity                3.20e-07 cm2/s
hole diffusivity                   1.10e-02 cm2/s
loss of k by finite hole mobility  0.0029 %
vacancy fraction, gas side         0.00677
moving-boundary change of k        0.45 %
change of k for exponent 0.30      -16.6 %
change of k for +10 K              11.2 %
oxygen diffusivity adding 1 % to k 3.3e-12 cm2/s
PASS
```
